# The Embedding Potential and a Variational Surface State in One Dimension: a program that tests the result

```python
"""
Embedding potential of a substrate and a surface state found with it.

Result under test (hartree atomic units, H = -1/2 d2/dx2 + V):
  Sigma(e) = inverse of the surface value of the substrate Green function with
  zero slope at the interface = -1/2 (outward slope)/(value) of the decaying
  solution, and -dSigma/de = substrate norm per unit surface value squared.
  The energy of a trial function phi in the surface region, continued into the
  eliminated regions by solutions at energy e, is
      E = [phi K phi + phi (Sigma - e Sigma') phi] / [phi S phi - phi Sigma' phi]
  with K the energy form (1/2 |phi'|^2 + V |phi|^2) and S the overlap.
Model: V = -2 U cos(2 pi x / a) for x < 0 and V = W for x > 0.
Surface region: -a < x < 0. Substrate: x < -a. Vacuum: x > 0.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, sqrtm
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a, U, W = 5.0, 0.08, 0.5
CELLS, DEGREE = 40, 12


def potential(x):
    return np.where(x < 0, -2 * U * np.cos(2 * np.pi * x / a), W)


BUMP = 0.05


def altered_potential(x):
    """Same crystal with a smooth repulsive bump in the last cell only."""
    inside = (x > -a) & (x < 0)
    return potential(x) + np.where(
        inside, BUMP * (1 - np.cos(2 * np.pi * x / a)) / 2, 0.0)


def region_matrices(edges, degree, pot):
    """Energy form and overlap in continuous piecewise polynomials.
    The first and last functions alone are nonzero (equal to 1) at the ends."""
    size = (len(edges) - 1) * degree + 1
    energy_form, overlap = np.zeros((size, size)), np.zeros((size, size))
    t, w = leggauss(40)
    P = legvander(t, degree)
    inner = range(1, degree)
    value = np.column_stack([(1 - t) / 2]
                            + [P[:, k + 1] - P[:, k - 1] for k in inner]
                            + [(1 + t) / 2])
    slope = np.column_stack([-0.5 + 0 * t]
                            + [(2 * k + 1) * P[:, k] for k in inner]
                            + [0.5 + 0 * t])
    for n, (left, right) in enumerate(zip(edges[:-1], edges[1:])):
        half = (right - left) / 2
        x = (left + right) / 2 + half * t
        part = slice(n * degree, (n + 1) * degree + 1)
        weight = (w * half)[:, None]
        overlap[part, part] += value.T @ (weight * value)
        energy_form[part, part] += (
            0.5 * slope.T @ (weight * slope) / half**2
            + value.T @ (weight * pot(x)[:, None] * value))
    return energy_form, overlap


def substrate(energy):
    """Sigma, dSigma/de (from the norm) and Bloch factor per cell, in a gap."""
    def rhs(x, y):
        f = 2 * (-2 * U * np.cos(2 * np.pi * x / a) - energy)
        u, du, v, dv = y[:4]
        return [du, f * u, dv, f * v, u * u, u * v, v * v]
    y = solve_ivp(rhs, (0, a), [1, 0, 0, 1, 0, 0, 0], method="DOP853",
                  rtol=1e-12, atol=1e-13).y[:, -1]
    half_trace = (y[0] + y[3]) / 2
    factor = half_trace + np.sign(half_trace) * np.sqrt(half_trace**2 - 1)
    log_slope = (factor - y[0]) / y[2]
    cell_norm = y[4] + 2 * log_slope * y[5] + log_slope**2 * y[6]
    return log_slope / 2, -cell_norm / (factor**2 - 1), factor


def vacuum(energy):
    kappa = np.sqrt(2 * (W - energy))
    return kappa / 2, -1 / (2 * kappa)


def embedded(energy, matrices):
    """Second-lowest stationary energy (one node in the last cell) and vector."""
    A, B = matrices[0].copy(), matrices[1].copy()
    for end, (sigma, dsigma) in ((0, substrate(energy)[:2]),
                                 (-1, vacuum(energy))):
        A[end, end] += sigma - energy * dsigma
        B[end, end] -= dsigma
    values, vectors = eigh(A, B)
    return values[1], vectors[:, 1]


# Band edges of the first gap from plane waves at the zone boundary
waves = np.pi / a * (2 * np.arange(-10, 11) + 1)
plane = np.diag(waves**2 / 2) - U * (np.eye(21, k=1) + np.eye(21, k=-1))
low, high = np.linalg.eigvalsh(plane)[:2]
gap = high - low
assert high < W


def self_consistent(matrices):
    return brentq(lambda e: embedded(e, matrices)[0] - e,
                  low + 1e-3, high - 1e-3, xtol=1e-14)


# Sigma as inverse Green function of a long substrate, against the Bloch slope
sub_edges = np.arange(-CELLS, 0) * a
sub_K, sub_S = region_matrices(sub_edges, DEGREE, potential)
sigma_rows = []
for fraction in (0.25, 0.50, 0.75):
    e = low + fraction * gap
    source = np.zeros(len(sub_K))
    source[-1] = 1
    green = np.linalg.solve(sub_K - e * sub_S, source)[-1]
    sigma, dsigma, _ = substrate(e)
    assert abs(1 / green - sigma) < 1e-7
    h = 2e-4
    s = [substrate(e + k * h)[0] for k in (-2, -1, 1, 2)]
    difference = (s[0] - 8 * s[1] + 8 * s[2] - s[3]) / (12 * h)
    assert abs(difference / dsigma - 1) < 1e-5
    sigma_rows.append((e, green, 1 / green, sigma, difference, dsigma))

# Limits of Sigma at the gap edges and sign change of its second derivative
sigma_low, sigma_high = substrate(low + 1e-6)[0], substrate(high - 1e-6)[0]
assert abs(sigma_low) < 0.01 and sigma_high < -30


def second_derivative(function, e, h=1e-4):
    return (function(e + h)[1] - function(e - h)[1]) / (2 * h)


bend_low = second_derivative(substrate, low + 0.1 * gap)
bend_high = second_derivative(substrate, low + 0.6 * gap)
assert bend_low > 0 > bend_high

# Matrix-valued Sigma: two coupled channels on a half-line
channels, e2 = np.array([[0.6, 0.15], [0.15, 0.9]]), 0.2
free_K, free_S = region_matrices(np.arange(9) * 5.0, DEGREE, lambda x: 0 * x)
big_S = np.kron(free_S, np.eye(2))
big_H = np.kron(free_K, np.eye(2)) + np.kron(free_S, channels)
green2 = np.linalg.solve(big_H - e2 * big_S, np.eye(len(big_H))[:, :2])
sigma2 = np.linalg.inv(green2[:2])


def slope_matrix(e):
    return np.real(sqrtm(2 * (channels - e * np.eye(2)))) / 2


assert np.allclose(sigma2, slope_matrix(e2), atol=1e-7)
solution2 = green2 @ sigma2
norm2 = solution2.T @ big_S @ solution2
change2 = (slope_matrix(e2 + 1e-4) - slope_matrix(e2 - 1e-4)) / 2e-4
assert np.allclose(norm2, -change2, atol=1e-6)


# Surface state without any embedding: long finite crystal plus vacuum
def slab_state(pot):
    K, S = region_matrices(np.arange(-CELLS, 7) * a, DEGREE, pot)
    values, vectors = eigh(K, S)
    inside = np.where((values > low + 1e-3) & (values < high - 1e-3))[0]
    assert len(inside) == 1
    return values[inside[0]], vectors[:, inside[0]]


E_slab, slab_vector = slab_state(potential)
E_match = brentq(lambda e: substrate(e)[0] + vacuum(e)[0],
                 low + 1e-6, high - 1e-6, xtol=1e-14)
assert abs(E_slab - E_match) < 1e-8

# Embedded variational energies in nested bases: upper bounds that fall
ritz = []
for degree in (3, 4, 5, 6, 8, 10):
    ritz.append((degree + 1, self_consistent(
        region_matrices([-a, 0.0], degree, potential))))
energies = np.array([row[1] for row in ritz])
assert np.all(np.diff(energies) < 1e-10)
assert np.all(energies > E_match - 1e-10)
assert abs(energies[-1] - E_slab) < 1e-7

# Full Rayleigh quotient of a kinked trial function, from its definition
region = region_matrices([-a, 0.0], 14, potential)
e_trial = low + 0.25 * gap
E_trial, c = embedded(e_trial, region)
sigma, _, factor = substrate(e_trial)
t, w = leggauss(40)
points, weights = a * (t + 1) / 2, a * w / 2
psi, dpsi = solve_ivp(
    lambda x, y: [y[1], 2 * (-2 * U * np.cos(2 * np.pi * x / a) - e_trial) * y[0]],
    (0, a), [1, 2 * sigma], method="DOP853", rtol=1e-12, atol=1e-13,
    t_eval=points, max_step=0.1).y
cell_V = -2 * U * np.cos(2 * np.pi * points / a)
copies = sum(factor ** (-2 * m) for m in range(1, 81))
sub_energy = copies * np.sum(weights * (dpsi**2 / 2 + cell_V * psi**2))
sub_norm = copies * np.sum(weights * psi**2)
kappa = np.sqrt(2 * (W - e_trial))
vac_energy = quad(lambda x: (kappa**2 / 2 + W) * np.exp(-2 * kappa * x),
                  0, np.inf)[0]
vac_norm = quad(lambda x: np.exp(-2 * kappa * x), 0, np.inf)[0]
top = c @ region[0] @ c + c[0]**2 * sub_energy + c[-1]**2 * vac_energy
bottom = c @ region[1] @ c + c[0]**2 * sub_norm + c[-1]**2 * vac_norm
E_direct = top / bottom
assert abs(E_direct - E_trial) < 1e-7

# Stationarity in the continuation energy: predicted and measured curvature
E0 = self_consistent(region)
_, c0 = embedded(E0, region)
predicted = -(c0[0]**2 * second_derivative(substrate, E0)
              + c0[-1]**2 * second_derivative(vacuum, E0))
h = 5e-4
plus, minus = embedded(E0 + h, region)[0], embedded(E0 - h, region)[0]
measured = (plus + minus - 2 * E0) / h**2
first = (plus - minus) / (2 * h)
assert abs(measured / predicted - 1) < 2e-3
assert abs(first) < 1e-4
iterates = [e_trial]
for _ in range(4):
    iterates.append(embedded(iterates[-1], region)[0])
assert abs(iterates[-1] - E_match) < 1e-9

# Where the state lives: embedding weights against the long crystal
sigma_L, dsigma_L, factor0 = substrate(E0)
sigma_R, dsigma_R = vacuum(E0)
weight_sub = -dsigma_L * c0[0]**2
weight_vac = -dsigma_R * c0[-1]**2
weight_cell = c0 @ region[1] @ c0
deep = slab_vector[:len(sub_S)]
weight_slab = deep @ sub_S @ deep
assert abs(weight_sub - weight_slab) < 1e-6

# The same substrate Sigma serves after the last cell is altered
E_alt = self_consistent(region_matrices([-a, 0.0], 14, altered_potential))
E_alt_slab = slab_state(altered_potential)[0]
assert abs(E_alt - E_alt_slab) < 1e-7 and abs(E_alt - E0) > 1e-3

print(f"lattice constant a = {a:.1f} bohr; U = {U:.2f}, W = {W:.2f} hartree")
print(f"first gap: {low:.6f} to {high:.6f} hartree, width {gap:.6f} hartree")
print("substrate at 1/4, 1/2, 3/4 of the gap (atomic units):")
for e, g, inverse, sig, diff, dsig in sigma_rows:
    print(f" e={e:.6f} G={g:.6f} 1/G={inverse:.8f} Bloch Sigma={sig:.8f}")
    print(f"   dSigma/de: difference {diff:.6f}, minus norm {dsig:.6f} a.u.")
print(f"Sigma 1e-6 hartree above lower edge: {sigma_low:.6f} a.u.")
print(f"Sigma 1e-6 hartree below upper edge: {sigma_high:.3f} a.u.")
print(f"Sigma'' at 0.1 of gap: {bend_low:.3f}; at 0.6: {bend_high:.3f} a.u.")
print(f"two channels: V11={channels[0, 0]:.2f} V22={channels[1, 1]:.2f} "
      f"V12={channels[0, 1]:.2f} e={e2:.2f} hartree")
print(f" Sigma11={sigma2[0, 0]:.6f} Sigma22={sigma2[1, 1]:.6f} "
      f"Sigma12={sigma2[0, 1]:.6f} a.u.")
print(f"surface state, point matching:  {E_match:.10f} hartree")
print(f"surface state, {CELLS}-cell crystal: {E_slab:.10f} hartree")
print(f"surface state, embedded:        {E0:.10f} hartree")
print(f"surface state: {E0 * HARTREE_EV:.5f} eV; "
      f"below vacuum level: {(W - E0) * HARTREE_EV:.5f} eV")
print("basis size, self-consistent energy, excess over matching (hartree):")
for size, value in ritz:
    print(f" {size:2d}  {value:.10f}  {value - E_match:.2e}")
print(f"kinked trial function at e = {e_trial:.6f} hartree:")
print(f" embedding formula {E_trial:.9f}, full quotient {E_direct:.9f} hartree")
print("iteration e -> E(e): energy and error (hartree)")
for n, value in enumerate(iterates):
    print(f" {n}  {value:.10f}  {value - E_match:.2e}")
print(f"d2E/de2 at the root: predicted {predicted:.5f}, "
      f"measured {measured:.5f} 1/hartree")
print(f"at the root: Sigma_L = {sigma_L:.6f}, Sigma_R = {sigma_R:.6f} a.u.")
print(f"Bloch factor per cell towards surface: {factor0:.6f}")
print(f"density decay length in crystal: "
      f"{a / (2 * np.log(abs(factor0))):.4f} bohr")
print(f"weights: substrate {weight_sub:.6f}, last cell {weight_cell:.6f}, "
      f"vacuum {weight_vac:.6f}")
print(f"substrate weight in {CELLS}-cell crystal: {weight_slab:.6f}")
print(f"last cell raised by up to {BUMP:.2f} hartree: embedded {E_alt:.8f}, "
      f"crystal {E_alt_slab:.8f} hartree")
print("every check passed")
```

It prints:

```
lattice constant a = 5.0 bohr; U = 0.08, W = 0.50 hartree
first gap: 0.113541 to 0.273131 hartree, width 0.159591 hartree
substrate at 1/4, 1/2, 3/4 of the gap (atomic units):
 e=0.153438 G=-5.879239 1/G=-0.17009005 Bloch Sigma=-0.17009005
   dSigma/de: difference -3.347514, minus norm -3.347514 a.u.
 e=0.193336 G=-3.051203 1/G=-0.32773963 Bloch Sigma=-0.32773963
   dSigma/de: difference -4.897509, minus norm -4.897509 a.u.
 e=0.233234 G=-1.612911 1/G=-0.61999704 Bloch Sigma=-0.61999704
   dSigma/de: difference -11.619546, minus norm -11.619546 a.u.
Sigma 1e-6 hartree above lower edge: -0.000644 a.u.
Sigma 1e-6 hartree below upper edge: -154.189 a.u.
Sigma'' at 0.1 of gap: 45.310; at 0.6: -121.805 a.u.
two channels: V11=0.60 V22=0.90 V12=0.15 e=0.20 hartree
 Sigma11=0.441226 Sigma22=0.587095 Sigma12=0.072934 a.u.
surface state, point matching:  0.2040433632 hartree
surface state, 40-cell crystal: 0.2040433634 hartree
surface state, embedded:        0.2040433632 hartree
surface state: 5.55230 eV; below vacuum level: 8.05339 eV
basis size, self-consistent energy, excess over matching (hartree):
  4  0.2052750272  1.23e-03
  5  0.2044622127  4.19e-04
  6  0.2042721822  2.29e-04
  7  0.2040853983  4.20e-05
  9  0.2040437368  3.74e-07
 11  0.2040433645  1.24e-09
kinked trial function at e = 0.153438 hartree:
 embedding formula 0.206691439, full quotient 0.206691439 hartree
iteration e -> E(e): energy and error (hartree)
 0  0.1534381826  -5.06e-02
 1  0.2066914387  2.65e-03
 2  0.2040607276  1.74e-05
 3  0.2040433639  7.11e-10
 4  0.2040433632  9.26e-13
d2E/de2 at the root: predicted 4.71016, measured 4.71049 1/hartree
at the root: Sigma_L = -0.384680, Sigma_R = 0.384680 a.u.
Bloch factor per cell towards surface: -1.849937
density decay length in crystal: 4.0640 bohr
weights: substrate 0.262727, last cell 0.636394, vacuum 0.100880
substrate weight in 40-cell crystal: 0.262727
last cell raised by up to 0.05 hartree: embedded 0.21974968, crystal 0.21974968 hartree
every check passed
```
